# First-order RPA renormalisation in the electron gas at $r_s$ = 5.6

## Problem

A spin-unpolarised electron gas at zero temperature, in a uniform neutralising background, has the density parameter $r_s$ = 5.6. It is taken as a model for the conduction electrons of caesium. With the Bohr radius $a_0$ and the electron mass $m$,

$$n=\frac{3}{4\pi(r_sa_0)^3},\qquad k_F=(3\pi^2n)^{1/3},\qquad E_F=\frac{\hbar^2k_F^2}{2m},\qquad \omega_p=\hbar\sqrt{\frac{ne^2}{\varepsilon_0m}} .$$

Units are SI, so the Coulomb interaction is $v(q)=e^2/(\varepsilon_0q^2)$. Every frequency is multiplied by $\hbar$ and is therefore an energy. A response function $\chi$ gives the density change per unit change of potential energy and is taken at the imaginary argument $i\omega$.

At fixed density, the adiabatic-connection fluctuation-dissipation theorem gives the correlation energy

$$E_c=-\frac1{2\pi}\int_0^\infty d\omega\int_0^1d\lambda\;\mathrm{Tr}\,[v(\chi_\lambda-\chi_0)],\qquad \chi_\lambda^{-1}=\chi_0^{-1}-\lambda v-f_\lambda . \tag{1}$$

Here $\lambda$ scales the interaction, $\chi_0$ is the non-interacting response and $f_\lambda$ is the exchange-correlation kernel. Inverses act on density changes that conserve the particle number. Setting $f_\lambda=0$ defines the response $\chi_R$ of the random-phase approximation (RPA).

Two assumptions complete the model.

1. The kernel is linear in the coupling, $f_\lambda=\lambda f$, with
$$f=-G(q)\,v(q),\qquad G(q)=G_\infty\frac{q^2}{q^2+\kappa k_F^2},$$
and the assumed values $G_\infty$ = 0.5 and $\kappa$ = 1.

2. The non-interacting response has one excitation energy for each wave vector,
$$\chi_0(q,i\omega)=-\frac{n\hbar^2q^2/m}{\omega^2+\Omega(q)^2}.$$
The numerator is that of the f-sum rule, and $\Omega(q)$ is to reproduce the static structure factor of the free Fermi gas.

All numerical results belong to this model and are not properties of the metal.

**(a)** Expand $\chi_\lambda$ to first order in the kernel about $\chi_R$ and integrate over $\lambda$ in closed form. Do the same for the correction $\chi_0f_\lambda\chi_R$, called SOSEX-like after second-order screened exchange.

**(b)** Show that neither result has a pole, and order the two against the solution of (1) to all orders in the kernel.

**(c)** Integrate over frequency and evaluate the contribution of one wave vector with $q=k_F$.

**(d)** Find the corrections and the correlation energy per electron in eV.

## Solution

### (a) The coupling integral

**At the Dyson equation: what is expanded.** Subtracting the inverse responses gives $\chi_R^{-1}-\chi_\lambda^{-1}=f_\lambda$. Multiplication by $\chi_\lambda$ from the left and by $\chi_R$ from the right turns this into

$$\chi_\lambda=\chi_R+\chi_\lambda f_\lambda\chi_R . \tag{2}$$

Replacing $\chi_\lambda$ on the right by $\chi_R$ gives the first-order RPA renormalisation, $\chi_\lambda\approx\chi_R+\chi_Rf_\lambda\chi_R$. It is of first order in $f$ and contains all orders of $v$. Replacing it by $\chi_0$ gives the SOSEX-like form, in which one of the two responses is unscreened.

**At the energy: where the factor $\lambda$ comes from.** The explicit $v$ in (1) is the derivative of the interaction $\lambda v$ with respect to $\lambda$, so it carries no $\lambda$. The kernel supplies one factor, and the remaining dependence is inside $\chi_R$. The two corrections to the RPA energy are

$$\Delta E_1=-\frac1{2\pi}\int_0^\infty d\omega\int_0^1\lambda\,d\lambda\;\mathrm{Tr}\,[v\chi_Rf\chi_R],$$

$$\Delta E_S=-\frac1{2\pi}\int_0^\infty d\omega\int_0^1\lambda\,d\lambda\;\mathrm{Tr}\,[v\chi_0f\chi_R].$$

**At the trace: why operators can be integrated like numbers.** Since $v$ is positive, we can define the dimensionless operators

$$A=v^{1/2}\chi_0v^{1/2},\qquad g=v^{-1/2}fv^{-1/2}.$$

Then $v^{1/2}\chi_Rv^{1/2}=A(1-\lambda A)^{-1}$, and cyclic permutation under the trace brings the two responses together:

$$\mathrm{Tr}\,[v\chi_Rf\chi_R]=\mathrm{Tr}\,[gA^2(1-\lambda A)^{-2}],\qquad \mathrm{Tr}\,[v\chi_0f\chi_R]=\mathrm{Tr}\,[gA^2(1-\lambda A)^{-1}].$$

In the eigenbasis of the Hermitian operator $A$, each trace is a sum of functions of the eigenvalues $a$, weighted by diagonal elements of $g$ that do not depend on $\lambda$. This step holds whether or not $g$ commutes with $A$. In the uniform gas both are diagonal in the wave vector, so that $a=v\chi_0$, $g=f/v=-G$, and the trace is $\sum_{\mathbf q}$.

**At the integral: one substitution does both cases.** Put $s=1-\lambda a$, so that $\lambda a^2\,d\lambda=(s-1)\,ds$. Then

$$h_1(a)=\int_0^1\frac{\lambda a^2\,d\lambda}{(1-\lambda a)^2}=\int_1^{1-a}\frac{s-1}{s^2}\,ds=\ln(1-a)+\frac{a}{1-a},$$

$$h_S(a)=\int_0^1\frac{\lambda a^2\,d\lambda}{1-\lambda a}=\int_1^{1-a}\frac{s-1}{s}\,ds=-a-\ln(1-a).$$

For the uniform gas the results are

$$\boxed{\Delta E_1=-\frac1{2\pi}\int_0^\infty d\omega\;\mathrm{Tr}\,\frac fv\left[\ln(1-a)+\frac a{1-a}\right]} \tag{3}$$

$$\boxed{\Delta E_S=-\frac1{2\pi}\int_0^\infty d\omega\;\mathrm{Tr}\,\frac fv\,\bigl[-a-\ln(1-a)\bigr]} \tag{4}$$

For non-commuting operators the traces read $\mathrm{Tr}\,[g\,h_1(A)]$ and $\mathrm{Tr}\,[g\,h_S(A)]$. The derivation used the linearity of the kernel in $\lambda$ and a non-vanishing $1-\lambda a$. It used neither the form of $G$ nor the one-pole form of $\chi_0$.

**At the RPA energy: the same function again.** The RPA integrand in (1) is $a/(1-\lambda a)-a=\lambda a^2/(1-\lambda a)$, which is the integrand of $h_S$. Hence

$$E_R=-\frac1{2\pi}\int_0^\infty d\omega\;\mathrm{Tr}\,h_S(a).$$

The SOSEX-like term therefore removes the fraction $G(q)$ of the RPA energy at each wave vector.

### (b) Poles and bounds

**At the denominator: why it cannot vanish.** For a non-interacting ground state with real orbitals,

$$\chi_0(i\omega)=-\sum_t\frac{2\Delta_t}{\omega^2+\Delta_t^2}\,|\rho_t\rangle\langle\rho_t| ,$$

where $t$ labels particle-hole excitations with energies $\Delta_t>0$ and transition densities $\rho_t$. Every expectation value of this operator is non-positive, and the assumed one-pole form has the same sign. Thus $a\le0$ and $1-\lambda a\ge1$ along the whole coupling path. Neither $h_1$ nor $h_S$ has a pole or a branch point there.

Both functions are integrals of non-negative quantities. A kernel with $G>0$ therefore raises the energy above its RPA value.

**At the two brackets: where they part.** Write $x=-a\ge0$. For small $x$,

$$h_1=\tfrac12x^2-\tfrac23x^3+\dots,\qquad h_S=\tfrac12x^2-\tfrac13x^3+\dots$$

The common term $x^2/2$ is what the unscreened product $\chi_0f_\lambda\chi_0$ gives, and its energy will be called $\Delta E_2$. The two schemes agree at second order in the interaction and differ at third order. For large $x$, $h_1$ grows as $\ln x$ while $h_S$ grows as $x$.

**At "no pole": what it does not imply.** With $y=\lambda x$, the solution of (2) in the uniform gas is

$$\chi_\lambda=\frac{\chi_R}{1-\rho},\qquad \rho=f_\lambda\chi_R=\frac{Gy}{1+y}.$$

This has a pole at $\rho=1$, which lies on the coupling path if $(G-1)x\ge1$. The first-order form replaces $1/(1-\rho)$ by $1+\rho$ and stays finite there, so a finite value of (3) does not show that the full response is finite. For the assumed kernel $\rho<G<1/2$. The geometric series in $\rho$ then converges, and the all-order correction $\Delta E_{\rm all}$ is less than $2\Delta E_1$.

**At the comparison: the two schemes enclose the full solution.** Inserting (2) and its two approximations into (1) gives three corrections of one form,

$$\Delta E=\frac1{2\pi}\sum_{\mathbf q}\int_0^\infty d\omega\int_0^1d\lambda\;\frac{G\lambda x^2}{1+y}\,K,$$

$$K_1=\frac1{1+y},\qquad K_{\rm all}=\frac1{1+(1-G)y},\qquad K_S=1 .$$

For $0<G<1$ and $y>0$ the common weight is positive and $K_1<K_{\rm all}<K_S$. Therefore

$$\Delta E_1<\Delta E_{\rm all}<\Delta E_S . \tag{5}$$

The two distances from the all-order integrand have the ratio

$$\frac{K_{\rm all}-K_1}{K_S-K_{\rm all}}=\frac{G}{(1-G)(1+y)} .$$

It is below one for $G\le1/2$, so the first-order result is the closer of the two for the assumed kernel. At $G=1$ the ranking is reversed: $f$ cancels $v$, $\chi_\lambda=\chi_0$, and the SOSEX-like form coincides with the full solution.

### (c) The frequency integral

**At the pole energy: how it is fixed.** Let $z=q/2k_F$. The structure factor $S_0$ of the free gas is the fraction of the Fermi sphere that a displacement by $\mathbf q$ carries outside the sphere. This is $(3z-z^3)/2$ for $z\le1$ and $1$ for $z\ge1$. The fluctuation-dissipation theorem requires

$$S_0=-\frac1{\pi n}\int_0^\infty\chi_0\,d\omega=\frac{\hbar^2q^2}{2m\Omega}.$$

With $\hbar^2q^2/2m=4z^2E_F$ it follows that

$$\Omega=\frac{8z}{3-z^2}\,E_F\quad(z\le1),\qquad \Omega=4z^2E_F\quad(z\ge1),\qquad x=\frac{\omega_p^2}{\omega^2+\Omega^2}.$$

**At the logarithm: three integrals suffice.** Define $W=\sqrt{\Omega^2+\omega_p^2}$, the excitation energy of $\chi_R$ at $\lambda=1$. Then $x/(1+x)=\omega_p^2/(\omega^2+W^2)$, and

$$\int_0^\infty x\,d\omega=\frac{\pi\omega_p^2}{2\Omega},\qquad \int_0^\infty\frac{x\,d\omega}{1+x}=\frac{\pi\omega_p^2}{2W},\qquad \int_0^\infty\ln(1+x)\,d\omega=\pi(W-\Omega).$$

The last follows by integrating $\int_0^\infty d\omega/(\omega^2+\Omega^2+b)=\pi/(2\sqrt{\Omega^2+b})$ over $b$ from $0$ to $\omega_p^2$.

Write each energy as $\sum_{\mathbf q}u(q)$. Using $\omega_p^2=(W-\Omega)(W+\Omega)$ in $E_R$, (3) and (4) gives

$$u_R=-\frac{\omega_p^4}{4\Omega(W+\Omega)^2},\qquad u_1=\frac{G\,\omega_p^4}{4W(W+\Omega)^2},\qquad u_S=\frac{G\,\omega_p^4}{4\Omega(W+\Omega)^2}. \tag{6}$$

Screening the second response thus multiplies the correction by $u_1/u_S=\Omega/W$. The unscreened term $x^2/2$ gives $u_2=G\omega_p^4/(16\Omega^3)$.

**At the all-order reference: the same integrals.** With $K_{\rm all}$, the coupling integral equals $\ln[1+(1-G)x]/(1-G)-\ln(1+x)$. Defining $W_G=\sqrt{\Omega^2+(1-G)\omega_p^2}$ and integrating over frequency gives

$$u_{\rm all}=\frac{\omega_p^2}{2}\left[\frac1{W_G+\Omega}-\frac1{W+\Omega}\right]=\frac{G\,\omega_p^4}{2(W+W_G)(W_G+\Omega)(W+\Omega)} . \tag{7}$$

**At the numbers: one wave vector with its units.** The given density parameter yields $n$ = 9.17 nm⁻³, $k_F$ = 6.48 nm⁻¹, $E_F$ = 1.598 eV and $\omega_p$ = 3.557 eV.

At $q=k_F$, that is $z=1/2$, one has $G$ = 0.250, $\Omega$ = 2.324 eV, $W$ = 4.249 eV and $W_G$ = 3.859 eV. The interaction is $v$ = 0.431 eV nm³ and the static response is $\chi_0$ = −5.43 eV⁻¹ nm⁻³. Their product is the pure number $a$ = −2.34.

Since $|a|>1$, the power series of $h_1$ and $h_S$ diverge at this point. The closed forms give $h_1$ = 0.506 and $h_S$ = 1.13.

Each expression in (6) and (7) has the unit eV⁴/eV³ = eV. For this wave vector $u_R$ = −398 meV, and the corrections are

- $u_1$ = 54.5 meV,
- $u_{\rm all}$ = 60.7 meV,
- $u_S$ = 99.6 meV.

They are ordered as in (5), with $u_1/u_S=\Omega/W$ = 0.547.

### (d) The energy per electron

**At the sum over wave vectors: the measure.** In a volume $V$ with $nV$ electrons, $\sum_{\mathbf q}\to V\int d^3q/(2\pi)^3$. With $q=2k_Fz$ and $n=k_F^3/3\pi^2$, an energy per electron is

$$\epsilon=\frac1n\int\frac{d^3q}{(2\pi)^3}\,u(q)=12\int_0^\infty z^2\,u\,dz . \tag{8}$$

No further spin factor enters, because $\chi_0$ already counts both spins through $n$.

For small $z$, $\Omega\propto z$ and $G\propto z^2$, so every integrand $z^2u$ vanishes at the origin. For large $z$, $W/\Omega\to1$ and $\Omega\propto z^2$, so every integrand falls as $z^{-4}$. All the integrals therefore converge. Numerical quadrature of (8), split at $z=1$ where $\Omega$ changes form, gives the table. Its last column is the RPA energy plus the correction in that row.

| Term | $z<1$ (eV) | $z>1$ (eV) | Sum (eV) | $\epsilon_c$ (eV) |
|---|---|---|---|---|
| RPA, $\epsilon_R$ | -0.901 | -0.144 | -1.045 | -1.045 |
| First order, $\Delta\epsilon_1$ | 0.121 | 0.060 | 0.180 | -0.865 |
| All orders, $\Delta\epsilon_{\rm all}$ | 0.132 | 0.061 | 0.193 | -0.853 |
| SOSEX-like, $\Delta\epsilon_S$ | 0.196 | 0.063 | 0.259 | -0.786 |
| Unscreened, $\Delta\epsilon_2$ | 0.434 | 0.067 | 0.501 | -0.544 |

**At the last row: where the density enters.** Both $G$ and $\Omega/E_F$ are functions of $z$ that do not contain $r_s$. Hence $\Delta\epsilon_2$ is a fixed multiple of $\omega_p^4/E_F^3=128E_h/(9\pi^2)$, where $E_h$ is the hartree, and it is independent of density. The density dependence of $\Delta\epsilon_1$ comes from screening, through the ratio $\omega_p/E_F$, here 2.23. At this density screening reduces the correction to 36.0 % of its unscreened value.

**At the gap between the schemes: where it arises.** The ratio $\Omega/W$ rises from zero at $q=0$ towards one at large $q$, so the relative difference between $u_1$ and $u_S$ is largest at long wavelengths. Wave vectors below $2k_F$ supply 95.7 % of $\Delta\epsilon_S-\Delta\epsilon_1$.

**Result.** First-order renormalisation raises the model's correlation energy by $\Delta\epsilon_1$ = 0.180 eV per electron, from -1.045 eV to -0.865 eV. The SOSEX-like correction is 0.259 eV. The two are 93.5 % and 134.5 % of the all-order correction for the same kernel, so they enclose it as (5) requires, with the first-order value the closer.